# Modulational Sidebands in the Lugiato-Lefever Equation Need Normalised Intensity Above One: test program

```python
"""Sideband growth in the Lugiato-Lefever equation (LLE).

LLE: dpsi/dtau = -(1+i alpha) psi + i |psi|^2 psi + i d psi_theta_theta + F
Result under test: about a uniform state with rho = |psi0|^2, sidebands +-mu
have rates -1 +- sqrt(rho^2 - Delta^2), Delta = alpha + d mu^2 - 2 rho,
so that growth needs rho > 1.
tau = kappa t/2, kappa = loaded energy decay rate, alpha = detuning in
half-linewidths, d = D2/kappa (positive: anomalous), F = normalised drive.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, linear_sum_assignment

N = 41
MODES = np.rint(np.fft.fftfreq(N, 1.0 / N))
THETA = 2 * np.pi * np.arange(N) / N
rng = np.random.default_rng(4)


def rhs(psi, linear, drive=0.0, tpa=0.0):
    """Right side of the LLE; linear holds one complex rate per mode."""
    return (np.fft.ifft(linear * np.fft.fft(psi))
            + (1j - tpa) * np.abs(psi)**2 * psi + drive)


def jacobian(rho, linear, tpa=0.0, h=1e-4):
    """Finite-difference Jacobian in (Re psi, Im psi) at a uniform state.

    The constant drive that holds the state steady drops out of differences.
    """
    psi0 = np.sqrt(rho) * np.exp(0.7j) * np.ones(N)
    jac = np.empty((2 * N, 2 * N))
    for col in range(2 * N):
        step = np.zeros(N, complex)
        step[col % N] = h if col < N else 1j * h
        diff = (rhs(psi0 + step, linear, tpa=tpa)
                - rhs(psi0 - step, linear, tpa=tpa)) / (2 * h)
        jac[:, col] = np.concatenate([diff.real, diff.imag])
    return jac


def max_growth(jac):
    return np.linalg.eigvals(jac).real.max()


def growing_modes(jac):
    """Mode numbers |mu| of growing eigenvectors, read from their spectra."""
    vals, vecs = np.linalg.eig(jac)
    found = set()
    for k in np.flatnonzero(vals.real > 1e-6):
        spectrum = (np.abs(np.fft.fft(vecs[:N, k]))
                    + np.abs(np.fft.fft(vecs[N:, k])))
        found.add(int(abs(MODES[np.argmax(spectrum)])))
    return sorted(found)


def rate_formula(rho, alpha, d, mu):
    delta = alpha + d * np.asarray(mu, float)**2 - 2 * rho
    return -1 + np.sqrt(rho**2 - delta**2 + 0j).real


def eigenvalue_mismatch(rho, alpha, d, d3):
    """Largest distance between numerical and predicted eigenvalues."""
    linear = -1 - 1j * (alpha + d * MODES**2 + d3 * MODES**3)
    numeric = np.linalg.eigvals(jacobian(rho, linear))
    root = np.sqrt(rho**2 - (alpha + d * MODES**2 - 2 * rho)**2 + 0j)
    centre = -1 - 1j * d3 * MODES**3
    formula = np.concatenate([centre + root, centre - root])
    cost = np.abs(numeric[:, None] - formula[None, :])
    rows, cols = linear_sum_assignment(cost)
    return cost[rows, cols].max()


# Eigenvalues: numerical Jacobian against the formula, with cubic dispersion
worst = max(eigenvalue_mismatch(*case) for case in [
    (0.8, 1.0, 0.02, 0.0), (1.6, 1.0, 0.02, 0.0),
    (1.6, 1.0, 0.02, 0.0007), (1.2, 4.1, -0.1, 0.0)])
assert worst < 1e-6
print(f"Largest eigenvalue mismatch: {worst:.1e} (units of kappa/2)")

# Here mu = +-2 has |Delta| = rho: two eigenvalues coincide, and a Jacobian
# error of order h^2 = 1e-8 moves them by its square root, about 1e-4.
coincident = eigenvalue_mismatch(1.2, 4.0, -0.1, 0.0)
assert coincident < 1e-3
print(f"Mismatch with coinciding eigenvalues: {coincident:.1e}")

# Norm growth bound for arbitrary lossless dispersion; sharpness of the bound
bound_error = sharp_error = 0.0
for _ in range(30):
    rho = rng.uniform(0.2, 2.0)
    jac = jacobian(rho, -1 - 1j * rng.uniform(-5, 5, N))
    norm_rate = np.linalg.eigvalsh((jac + jac.T) / 2).max()
    bound_error = max(bound_error, abs(norm_rate - (rho - 1)))
    matched_alpha = 2 * rho - 0.02 * 25
    jac = jacobian(rho, -1 - 1j * (matched_alpha + 0.02 * MODES**2))
    sharp_error = max(sharp_error, abs(max_growth(jac) - (rho - 1)))
assert bound_error < 1e-6 and sharp_error < 1e-6
print(f"Norm-rate bound rho-1, largest error: {bound_error:.1e}")
print(f"Matched-sideband rate rho-1, largest error: {sharp_error:.1e}")

# rho > 1 is not sufficient, though transient growth is then possible
jac = jacobian(1.5, -1 - 1j * (-0.02) * MODES**2)
stable_rate = max_growth(jac)
peak = max(np.linalg.norm(expm(jac * t), 2) for t in np.linspace(0, 1.5, 31))
assert stable_rate < -0.9 and peak > 1.02
print("Case rho=1.5, alpha=0, d=-0.02:")
print(f"  largest eigenvalue real part: {stable_rate:.4f}")
print(f"  peak transient amplitude gain: {peak:.3f}")

# Normal dispersion can also give growth, with the uniform mode stable
normal_modes = growing_modes(jacobian(1.2, -1 - 1j * (4.0 - 0.1 * MODES**2)))
normal_edges = np.sqrt((4.0 - 2.4 + np.array([-1, 1]) * np.sqrt(0.44)) / 0.1)
predicted = [m for m in range(21) if normal_edges[0] < m < normal_edges[1]]
assert normal_modes == predicted and normal_modes and 0 not in normal_modes
print("Case rho=1.2, alpha=4, d=-0.1:")
print(f"  band edges |mu|: {normal_edges[0]:.2f} to {normal_edges[1]:.2f}")
print(f"  growing |mu|: {normal_modes}")

# Uniform states obey rho <= F^2, with equality on resonance
F2_test = 0.98
largest_rho = 0.0
for alpha in np.linspace(-3, 3, 601):
    roots = np.roots([1, -2 * alpha, 1 + alpha**2, -F2_test])
    largest_rho = max(largest_rho, roots[np.abs(roots.imag) < 1e-9].real.max())
assert abs(largest_rho - F2_test) < 1e-6
print(f"F^2={F2_test}: largest rho over detuning = {largest_rho:.4f}")

# Silicon nitride ring, rough typical values
wavelength, Q, fsr = 1550e-9, 1.0e6, 200e9
n_group, n2, area = 2.1, 2.4e-19, 1.0e-12
D2 = 2 * np.pi * 4e6
omega = 2 * np.pi * const.c / wavelength
kappa = omega / Q
kappa_ex = kappa_in = kappa / 2
v_group, t_round = const.c / n_group, 1 / fsr
length = v_group * t_round
gamma = n2 * omega / (const.c * area)
d_ring, alpha_ring = D2 / kappa, 1.0
P_cav_th = kappa / (2 * gamma * v_group)
P_in_th = kappa**3 * t_round / (8 * gamma * v_group * kappa_ex)
print("Silicon nitride ring (rough typical inputs):")
print(f"  wavelength {wavelength*1e9:.0f} nm, loaded Q {Q:.1e}")
print(f"  mode spacing {fsr/1e9:.0f} GHz, group index {n_group}")
print(f"  n2 {n2:.1e} m^2/W, mode area {area*1e12:.1f} um^2")
print(f"  D2/2pi {D2/(2*np.pi)/1e6:.1f} MHz, coupling: critical")
print(f"  linewidth kappa/2pi: {kappa/(2*np.pi)/1e6:.1f} MHz")
print(f"  circumference: {length*1e3:.3f} mm")
print(f"  gamma: {gamma:.3f} 1/(W m)")
print(f"  d = D2/kappa: {d_ring:.5f}")
print(f"  detuning alpha=1: {kappa/(4*np.pi)/1e6:.1f} MHz")
print(f"  intracavity power at rho=1: {P_cav_th:.3f} W")
print(f"  least input power for rho=1: {P_in_th*1e3:.2f} mW")

# The same thresholds from a lumped round-trip map, without the LLE
coupler = kappa_ex * t_round
retained = np.sqrt(1 - coupler) * np.exp(-kappa_in * t_round / 2)
detuning_phase = alpha_ring * kappa / 2 * t_round
mu_th = int(np.rint(np.sqrt((2 - alpha_ring) / d_ring)))


def map_excess(power):
    """Spectral radius minus one for one round trip of the sideband pair."""
    kerr = gamma * power
    diagonal = -D2 * mu_th**2 / (2 * v_group) + kerr
    generator = 1j * np.array([[diagonal, kerr], [-kerr, -diagonal]])
    phase = kerr * length - detuning_phase
    turn = np.diag([np.exp(1j * phase), np.exp(-1j * phase)])
    trip = retained * turn @ expm(generator * length)
    return np.abs(np.linalg.eigvals(trip)).max() - 1


P_cav_map = brentq(map_excess, 0.5 * P_cav_th, 1.5 * P_cav_th)
map_phase = gamma * P_cav_map * length - detuning_phase
P_in_map = P_cav_map * abs(1 - retained * np.exp(1j * map_phase))**2 / coupler
# Mean-field errors are of the order of the round-trip loss, below one percent
assert abs(P_cav_map / P_cav_th - 1) < 0.01
assert abs(P_in_map / P_in_th - 1) < 0.01
print(f"  threshold sideband mu: {mu_th}")
print(f"  round-trip map, intracavity: {P_cav_map:.3f} W")
print(f"  round-trip map, input: {P_in_map*1e3:.2f} mW")
print(f"  round-trip energy loss: {kappa*t_round*100:.2f} %")


def uniform_rho(F2):
    return brentq(lambda r: r * (1 + (r - alpha_ring)**2) - F2, 0, F2 + 1,
                  xtol=1e-14)


def evolve(F2, rho, seed, steps=1000, dt=0.01):
    """Fourth-order Runge-Kutta; returns deviations from the uniform state."""
    linear = -1 - 1j * (alpha_ring + d_ring * MODES**2)
    drive = np.sqrt(F2)
    psi0 = drive / (1 + 1j * (alpha_ring - rho))
    assert np.abs(rhs(psi0 * np.ones(N), linear, drive)).max() < 1e-11
    psi = psi0 + seed
    history = [psi - psi0]
    for _ in range(steps):
        k1 = rhs(psi, linear, drive)
        k2 = rhs(psi + dt / 2 * k1, linear, drive)
        k3 = rhs(psi + dt / 2 * k2, linear, drive)
        k4 = rhs(psi + dt * k3, linear, drive)
        psi = psi + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        history.append(psi - psi0)
    return np.array(history), dt * np.arange(steps + 1)


# Below threshold: weak noise decays at least as fast as the linear bound
P_low, P_high = 10e-3, 30e-3
F2_low, F2_high = P_low / P_in_th, P_high / P_in_th
rho_low, rho_high = uniform_rho(F2_low), uniform_rho(F2_high)
noise = 1e-5 * (rng.normal(size=N) + 1j * rng.normal(size=N))
history, times = evolve(F2_low, rho_low, noise)
norms = np.linalg.norm(history, axis=1)
assert rho_low < 1
assert np.all(norms <= norms[0] * np.exp((rho_low - 1) * times) * 1.001)
print(f"Input {P_low*1e3:.0f} mW: F^2={F2_low:.3f}, rho={rho_low:.3f}")
print(f"  noise norm after tau=10, relative: {norms[-1]/norms[0]:.2e}")

# Above threshold: growing modes and the growth rate in the nonlinear equation
ring_linear = -1 - 1j * (alpha_ring + d_ring * MODES**2)
ring_modes = growing_modes(jacobian(rho_high, ring_linear))
half_band = np.sqrt(rho_high**2 - 1)
edges = np.sqrt((2 * rho_high - alpha_ring
                 + np.array([-1, 1]) * half_band) / d_ring)
assert ring_modes == [m for m in range(21) if edges[0] < m < edges[1]]
all_mu = np.arange(1, 21)
mu_best = int(all_mu[np.argmax(rate_formula(rho_high, alpha_ring,
                                            d_ring, all_mu))])
rate_best = float(rate_formula(rho_high, alpha_ring, d_ring, mu_best))
history, times = evolve(F2_high, rho_high, 1e-8 * np.cos(mu_best * THETA))
amplitude = np.abs(np.fft.fft(history, axis=1)[:, mu_best]) / N
rate_sim = np.log(amplitude[1000] / amplitude[500]) / (times[1000] - times[500])
assert abs(rate_sim - rate_best) < 1e-5
growth_time = 1 / (rate_best * kappa / 2)
print(f"Input {P_high*1e3:.0f} mW: F^2={F2_high:.3f}, rho={rho_high:.3f}")
print(f"  intracavity power: {rho_high*P_cav_th:.2f} W")
print(f"  band edges mu: {edges[0]:.2f} to {edges[1]:.2f}")
print(f"  growing mu: {ring_modes[0]} to {ring_modes[-1]}")
print(f"  fastest mu: {mu_best}, offset {mu_best*fsr/1e12:.1f} THz")
print(f"  its rate, formula: {rate_best:.5f} (units of kappa/2)")
print(f"  its rate, simulation: {rate_sim:.5f} (units of kappa/2)")
print(f"  bound rho-1: {rho_high-1:.5f} (units of kappa/2)")
print(f"  amplitude e-folding time: {growth_time*1e9:.2f} ns")

# Neglected effect: self-heating, rough oxide-slab estimate
absorbed_share, dn_dT = 0.05, 2.5e-5
oxide, heat_width, conductivity, diffusivity = 3e-6, 5e-6, 1.4, 0.9e-6
absorbed = absorbed_share * kappa_in * rho_high * P_cav_th * t_round
heating = absorbed * oxide / (conductivity * heat_width * length)
thermal_shift = omega / (2 * np.pi) * dn_dT / n_group * heating
thermal_time = oxide**2 / diffusivity
print("Self-heating estimate (5% of internal loss absorbed):")
print(f"  absorbed {absorbed*1e3:.2f} mW, heating {heating:.2f} K")
print(f"  resonance shift: {thermal_shift/1e9:.2f} GHz")
print(f"  shift in half-linewidths: {thermal_shift*4*np.pi/kappa:.1f}")
print(f"  rough diffusion time across the oxide: {thermal_time*1e6:.0f} us")

# Neglected effect: sidebands less damped than the pump mode
side_loss, rho_test = 0.9, 0.95
loss = np.where(np.abs(MODES) == 5, side_loss, 1.0)
linear = -loss - 1j * (2 * rho_test - 0.02 * 25 + 0.02 * MODES**2)
loss_rate = max_growth(jacobian(rho_test, linear))
assert abs(loss_rate - (rho_test - side_loss)) < 1e-6
print(f"Sideband damping {side_loss}, rho={rho_test}: rate {loss_rate:.4f}")

# Neglected effect: two-photon absorption, sized for a silicon core
n2_si, beta_si = 5e-18, 5e-12
K_si = beta_si * const.c / (2 * omega * n2_si)
rho_si = 1 / (np.sqrt(1 + K_si**2) - 2 * K_si)
linear = -1 - 1j * (2 * rho_si - 0.02 * 25 + 0.02 * MODES**2)
assert abs(max_growth(jacobian(rho_si, linear, tpa=K_si))) < 1e-6
two_photon = 2 * const.h * const.c / wavelength / const.e
print(f"Two-photon energy: {two_photon:.2f} eV")
print(f"Silicon core: n2 {n2_si:.0e} m^2/W, beta {beta_si:.0e} m/W")
print(f"  K={K_si:.3f}, threshold rho without free carriers={rho_si:.3f}")
print("all tests passed")
```

Output:

```
Largest eigenvalue mismatch: 3.0e-08 (units of kappa/2)
Mismatch with coinciding eigenvalues: 1.6e-04
Norm-rate bound rho-1, largest error: 5.2e-11
Matched-sideband rate rho-1, largest error: 1.4e-11
Case rho=1.5, alpha=0, d=-0.02:
  largest eigenvalue real part: -1.0000
  peak transient amplitude gain: 1.100
Case rho=1.2, alpha=4, d=-0.1:
  band edges |mu|: 3.06 to 4.76
  growing |mu|: [4]
F^2=0.98: largest rho over detuning = 0.9800
Silicon nitride ring (rough typical inputs):
  wavelength 1550 nm, loaded Q 1.0e+06
  mode spacing 200 GHz, group index 2.1
  n2 2.4e-19 m^2/W, mode area 1.0 um^2
  D2/2pi 4.0 MHz, coupling: critical
  linewidth kappa/2pi: 193.4 MHz
  circumference: 0.714 mm
  gamma: 0.973 1/(W m)
  d = D2/kappa: 0.02068
  detuning alpha=1: 96.7 MHz
  intracavity power at rho=1: 4.375 W
  least input power for rho=1: 13.29 mW
  threshold sideband mu: 7
  round-trip map, intracavity: 4.379 W
  round-trip map, input: 13.28 mW
  round-trip energy loss: 0.61 %
Input 10 mW: F^2=0.752, rho=0.684
  noise norm after tau=10, relative: 1.42e-02
Input 30 mW: F^2=2.257, rho=1.624
  intracavity power: 7.11 W
  band edges mu: 6.84 to 13.06
  growing mu: 7 to 13
  fastest mu: 10, offset 2.0 THz
  its rate, formula: 0.61416 (units of kappa/2)
  its rate, simulation: 0.61416 (units of kappa/2)
  bound rho-1: 0.62420 (units of kappa/2)
  amplitude e-folding time: 2.68 ns
Self-heating estimate (5% of internal loss absorbed):
  absorbed 1.08 mW, heating 0.65 K
  resonance shift: 1.49 GHz
  shift in half-linewidths: 15.4
  rough diffusion time across the oxide: 10 us
Sideband damping 0.9, rho=0.95: rate 0.0500
Two-photon energy: 1.60 eV
Silicon core: n2 5e-18 m^2/W, beta 5e-12 m/W
  K=0.123, threshold rho without free carriers=1.314
all tests passed
```
